# Endpoint of Secondary-Electron Bremsstrahlung Excited by 3 MeV Protons

Suppose a silicon carbide wafer is searched for traces of metals by the X-rays that 3 MeV protons excite in it. The metal lines stand on a continuum that changes by orders of magnitude across a few keV. Without knowing where that continuum falls away, one cannot judge whether a weak line will be visible, or foresee that a higher beam energy will push the continuum under a line that was previously clear of it.

Much of this continuum comes from secondary electrons. A proton knocks an electron loose, and the electron radiates as it is deflected by nuclei in the sample. This is secondary-electron bremsstrahlung. Its energy scale follows from one collision.

## The estimate on the back of an envelope

Let a proton of mass $M$ and speed $V$ meet a free electron of mass $m$ at rest. The proton is so heavy that its velocity hardly changes. Seen from the proton, the electron arrives at speed $V$ and, in a head-on collision, returns at speed $V$. In the laboratory it therefore moves forward at $2V$, with kinetic energy

$$T_m=\tfrac12 m(2V)^2=2mV^2 .$$

The proton energy is $E=\tfrac12MV^2$, so $V^2=2E/M$ and

$$T_m=4\frac{m}{M}E=\frac{4\times3000\ \text{keV}}{1836.15}=6.535\ \text{keV}.$$

An electron merely brought to the proton's speed would have a quarter of this, 1.634 keV; the factor of four comes from the rebound.

An electron cannot emit a photon of more than its own kinetic energy. In this free-electron picture the continuum must end at about 6.5 keV. The argument does not say how the intensity behaves on the way there, nor what happens when the electrons are bound and moving.

## The maximum transfer, with recoil and relativity

Let the proton have velocity $V'$ and the electron velocity $v$ after a head-on collision. Conservation of momentum and energy gives

$$M(V-V')=mv,\qquad M(V-V')(V+V')=mv^2 .$$

For $v\neq0$, division of the second equation by the first gives $V+V'=v$. Insert $V'=v-V$ into the first:

$$M(2V-v)=mv\quad\Rightarrow\quad v=\frac{2MV}{M+m}.$$

Hence

$$T_m=\tfrac12mv^2=\frac{4mM}{(M+m)^2}\,E=6.528\ \text{keV}.$$

To see that no other angle gives more, use the centre-of-mass frame, which moves at $V_c=MV/(M+m)$. There the electron has velocity $-V_c\hat z$ before the collision and $V_c\hat n$ after it. Its final laboratory velocity is $V_c(\hat z+\hat n)$. If $\theta$ is the scattering angle in this frame, $\hat n\cdot\hat z=-\cos\theta$, and

$$T=\tfrac12mV_c^2\,|\hat z+\hat n|^2=mV_c^2(1-\cos\theta)=T_m\sin^2\frac{\theta}{2}.$$

The maximum is at $\theta=\pi$, the head-on case.

The proton's speed is $0.0798\,c$, so relativity should matter little. Let $\beta=V/c$, $\gamma=(1-\beta^2)^{-1/2}$, and let $\beta_c,\gamma_c$ describe the centre-of-mass frame. The electron there has energy $\gamma_cmc^2$ and momentum $\gamma_c\beta_cmc$. Reversing the momentum and returning to the laboratory gives the energy $\gamma_c^2(1+\beta_c^2)mc^2$. Subtracting $mc^2$ and using $\gamma_c^2-1=\gamma_c^2\beta_c^2$ leaves

$$T_m=2mc^2\gamma_c^2\beta_c^2 .$$

The frame velocity is total momentum over total energy, $\beta_c=\gamma\beta M/(\gamma M+m)$. Therefore

$$\gamma_c^2\beta_c^2=\frac{\gamma^2\beta^2M^2}{(\gamma M+m)^2-\gamma^2\beta^2M^2}
=\frac{\gamma^2\beta^2}{1+2\gamma m/M+(m/M)^2},$$

where $\gamma^2-\gamma^2\beta^2=1$ was used. The result is

$$T_m=\frac{2mc^2\beta^2\gamma^2}{1+2\gamma m/M+(m/M)^2}=6.539\ \text{keV}.$$

Recoil lowers the simple estimate by about $2m/M=0.11\%$. Relativity raises it by about $E/(2Mc^2)=0.16\%$, because $\beta^2\gamma^2=(2E/Mc^2)(1+E/2Mc^2)$. At this beam energy the two partly cancel, leaving a net rise of about 0.05%. Below, the heavy-proton value 6.535 keV is used.

## How many electrons reach high energy

The shape of the continuum depends on how often each transfer occurs. Work in the frame of the heavy proton, where an electron arrives at speed $V$ with impact parameter $b$. Measure the polar angle $\varphi$ from the line joining the proton to the point of closest approach. Angular momentum conservation, $r^2\,d\varphi/dt=bV$, gives $dt/r^2=d\varphi/(bV)$. The momentum change lies along the symmetry line and has magnitude

$$\int\frac{e^2}{4\pi\varepsilon_0r^2}\cos\varphi\,dt
=\frac{e^2}{4\pi\varepsilon_0bV}\int_{-\varphi_0}^{\varphi_0}\cos\varphi\,d\varphi
=\frac{2e^2}{4\pi\varepsilon_0bV}\sin\varphi_0 .$$

For an attractive orbit the angle swept is $2\varphi_0=\pi+\theta$, so $\sin\varphi_0=\cos(\theta/2)$. Since the speed is $V$ before and after, the momentum change is also $2mV\sin(\theta/2)$. Equating the two,

$$\tan\frac{\theta}{2}=\frac{b_0}{b},\qquad b_0=\frac{e^2}{4\pi\varepsilon_0mV^2}.$$

With $\sin^2(\theta/2)=\tan^2(\theta/2)/[1+\tan^2(\theta/2)]$, the transfer becomes

$$T(b)=\frac{T_m}{1+(b/b_0)^2}.$$

Numerically integrated orbits at $b/b_0=0.5,\,1,\,2$ give $T/T_m=0.8000,\,0.5000,\,0.2000$, in agreement with this formula.

In this classical picture, transfers larger than $T$ come from impact parameters smaller than $b(T)$. Their cross-section is $\pi b^2=\pi b_0^2(T_m/T-1)$. The electron's wavelength is in fact much larger than $b_0$, so the orbits are not to be taken literally, but quantum mechanics gives the same cross-section for a Coulomb force. The cross-section per unit energy is minus its derivative:

$$\frac{d\sigma}{dT}=\frac{\pi b_0^2T_m}{T^2},\qquad T\le T_m .$$

Energetic secondaries are rare, but their number does not vanish at $T_m$: it stops there abruptly. The photon spectrum behaves differently.

## The photon spectrum of free electrons

Let an electron start with energy $T$ and stop in the sample. Two approximations of the Kramers type are made, both neglecting slow logarithmic factors. At a current energy $T'$, the energy lost per unit path is $A/T'$. The number of photons emitted per unit path and unit photon energy $k$ is $B/(T'k)$ for $k<T'$, and zero otherwise. A loss $dT'$ takes a path $T'dT'/A$, so the electron emits

$$\int_k^T\frac{B}{T'k}\,\frac{T'}{A}\,dT'=\frac{B}{A}\,\frac{T-k}{k}$$

photons per unit photon energy. Weight this with the number of secondaries, proportional to $1/T^2$:

$$S(k)\propto\frac1k\int_k^{T_m}\frac{T-k}{T^2}\,dT
=\frac1k\left[\ln\frac{T_m}{k}-k\left(\frac1k-\frac1{T_m}\right)\right].$$

With $x=k/T_m$,

$$S(k)\propto\frac{F(x)}{k},\qquad F(x)=\ln\frac1x-1+x .$$

Near the endpoint put $x=1-\epsilon$. Since $-\ln(1-\epsilon)=\epsilon+\epsilon^2/2+\dots$, we find $F\simeq\epsilon^2/2$. One power of $\epsilon$ reflects the few electrons energetic enough to emit the photon. The other reflects how little of each electron's path remains usable before its energy drops below $k$.

Steepness is measured by the local exponent $n=-d\ln S/d\ln k$; a spectrum $k^{-n}$ has constant $n$. The prefactor $1/k$ contributes 1. From $F'(x)=-1/x+1$ we have $-xF'=1-x$, so

$$n=1+\frac{1-x}{\ln(1/x)-1+x}.$$

For $x\ll1$ this approaches 1 slowly, as $1+1/[\ln(1/x)-1]$. For $\epsilon\ll1$ it grows as $2/\epsilon$. At 3 keV, $x=0.459$ and $F=0.238$, so $n=1+0.541/0.238=3.3$. At 5 keV it is 8.15, and at 6 keV it is 24.

The energy 6.5 keV is thus not where a steep fall begins. In this model the fall is already steep below 6.5 keV, and nothing is left above. The energy $T_m$ is the endpoint towards which the spectrum plunges, not a corner where a level spectrum breaks.

A sample that slows the proton softens the endpoint further. Because $T_m\propto E$, each 100 keV lost by the proton lowers the local endpoint by 218 eV. Close to the highest endpoint, contributions from successive depths add as

$$\int_k^{T_m}(T_m'-k)^2\,dT_m'=\tfrac13(T_m-k)^3,$$

if the proton's stopping power and the other prefactors vary little over this small interval. The quadratic approach to zero becomes cubic, while the endpoint itself, set by protons at the surface, stays put.

## Electrons that are already moving

Let an electron move towards the proton at speed $u$. In the proton's frame it arrives and leaves at $V+u$; in the laboratory it leaves at $2V+u$. The energy it gains is

$$Q_{\max}=\tfrac12m\left[(2V+u)^2-u^2\right]=2mV(V+u)=T_m\left(1+\frac uV\right).$$

The shift $2mVu$ is first order in $u$, so even slow electrons matter. To size it for SiC, the kinetic and binding energies of each shell were computed for free C and Si atoms by unrestricted Hartree–Fock in the cc-pVTZ basis. This leaves out electron correlation and bonding in the solid. If $K$ is the mean kinetic energy in a shell, the root-mean-square velocity component along the beam, for isotropic motion, is $u_z=\sqrt{2K/3m}$.

- Valence electrons: $u_z/V=0.088$ for C and $0.080$ for Si, giving shifts of 0.58 and 0.53 keV.
- C 1s and Si 2s2p: $u_z/V=0.30$ and $0.26$, giving 1.95 and 1.72 keV.
- Si 1s: $u_z/V=0.72$, giving 4.68 keV, with a binding energy of 1.87 keV to be paid.

These are root-mean-square shifts from motion along the beam, not new limits. For valence shells the root-mean-square speed is raised by the fast inner parts of the orbitals; the mean of $|u_z|$ gives only 0.37 keV for C and 0.28 keV for Si. An electron moving straight away from a faster proton is shifted downwards, by $2mVu$. Sideways motion, left out of these figures, raises the largest transfer; the effect is second order in $u/V$, but not small for Si 1s. The endpoint is blurred by an amount that is not small.

For a spectrum we need the cross-section for an arbitrary initial velocity $\mathbf u$. Use atomic units, in which $m$, $e$, $\hbar$ and $4\pi\varepsilon_0$ equal 1. In the proton's frame the electron velocity changes from $\mathbf w_i=\mathbf u-\mathbf V$ to $\mathbf w_f$, both of magnitude $w$. Let $y$ and $x$ now denote the cosines of their angles to the beam. The transfer is

$$Q=\tfrac12|\mathbf V+\mathbf w_f|^2-\tfrac12|\mathbf V+\mathbf w_i|^2=Vw(x-y).$$

The relation $b=w^{-2}\cot(\theta/2)$ found above gives the Rutherford cross-section

$$\frac{d\sigma}{d\Omega}=\frac{b}{\sin\theta}\left|\frac{db}{d\theta}\right|=\frac{1}{4w^4\sin^4(\theta/2)}=\frac1{w^4(1-\cos\theta)^2}.$$

Here $\cos\theta=xy+h\cos\phi$, with $h=\sqrt{(1-x^2)(1-y^2)}$ and $\phi$ the azimuth between the two velocities. Write $g=1-xy$. Differentiating $\int_0^{2\pi}d\phi/(g-h\cos\phi)=2\pi/\sqrt{g^2-h^2}$ with respect to $g$ and changing sign gives

$$\int_0^{2\pi}\frac{d\phi}{(g-h\cos\phi)^2}=\frac{2\pi g}{(g^2-h^2)^{3/2}},\qquad g^2-h^2=(x-y)^2 .$$

Collisions occur at a rate proportional to $w$, whereas the proton flux is proportional to $V$, so a factor $w/V$ enters. With $dx=dQ/(Vw)$ and $x-y=Q/(Vw)$,

$$\frac{d\sigma}{dQ}=\frac wV\,\frac{2\pi(1-xy)}{w^4}\,\frac{V^3w^3}{Q^3}\,\frac1{Vw}
=\frac{2\pi V(1-xy)}{wQ^3}.$$

For an electron at rest, $w=V$, $y=-1$ and $1+x=Q/V^2$. The formula then gives $2\pi/(V^2Q^2)$, which is the earlier result with $b_0=1/V^2$ and $T_m=2V^2$.

An electron with binding energy $U$ leaves with energy $Q-U$ and radiates in proportion to $(Q-U-k)/k$. This yield is integrated over $Q$ and averaged over an isotropic velocity distribution of hydrogen-like 1s form,

$$f(u)=\frac{32}{\pi}\,\frac{p_0^5u^2}{(u^2+p_0^2)^4},\qquad p_0^2=\langle u^2\rangle=2K,$$

for each shell. The shells are then weighted by their electron numbers, 20 per SiC unit. The distribution has the right mean kinetic energy for each shell but not the shape of its actual orbitals. The numbers near and above the endpoint depend on this choice. With the Hartree–Fock momentum density and binding energy of each subshell instead, the yields up to 5 keV change by less than 1%, but the exponents at 6, 7 and 10 keV in the table below become 10.5, 9.5 and 8.3, and the drop factors 123 and 56 quoted there become 134 and 47.

## Comparison of the two spectra

Yields are per electron, relative to the free-electron value at 2 keV. The proton energy is held at 3 MeV.

| $k$ (keV) | free | SiC | $n$ free | $n$ SiC |
|---|---|---|---|---|
| 2 | 1.00 | 0.82 | 2.4 | 2.5 |
| 4 | 0.105 | 0.083 | 4.8 | 4.7 |
| 5 | 0.027 | 0.024 | 8.15 | 6.9 |
| 6 | 0.0024 | 0.0051 | 24 | 10.1 |
| 7 | 0 | 0.0010 | – | 10.0 |
| 10 | 0 | 0.000037 | – | 8.6 |

At the tabulated energies from 2 to 5 keV the two models agree within about 21% of the free value. At 6 keV the SiC yield is twice the free one, and beyond the endpoint the free model has nothing to say. The SiC yield drops by a factor of 123 between 3 keV and $T_m$, and by a further 56 between $T_m$ and 10 keV.

The exponent in the SiC model is 10.4 at $T_m$, larger than at any photon energy in the table. This gives the estimate a meaning that survives electron motion: for this beam and this model, 6.5 keV lies where the fall, measured by the local exponent $n$, is about at its steepest. The maximum of $n$ lies slightly below $T_m$: near 6.4 keV in this model, near 6.2 keV with Hartree–Fock momentum densities, and near 6.0 keV once the slowing of the proton in a thick sample is included. The energy $T_m$ is neither the start of the fall nor a cut-off.

## What this means for a real wafer

A wafer a few hundred micrometres thick stops 3 MeV protons. The slowing-down correction therefore applies, and the table, computed for a fixed proton energy, is not the spectrum of such a wafer. The K lines of titanium, iron and copper lie very roughly at 4.5, 6.4 and 8 keV: on the falling continuum, near its endpoint, and in the tail. In the SiC model at a fixed 3 MeV the continuum at 8 keV is about 300 times weaker than at 4 keV; summed over the proton's slowing down, without absorption, the factor is nearer 400. A measured background need not fall by that factor. Gamma rays scattered in the detector are left out. So is atomic bremsstrahlung, the radiation of electrons that the passing proton shakes while they remain bound to their atoms. Neither is estimated here, and in the weak tail either may matter more than the secondary electrons. The table thus describes one component of the background, not the whole. Absorption in the wafer and in the detector window, also left out, reshapes the low-energy side. Of the effects sized here, only electron motion puts appreciable intensity above the endpoint, blurring it by a few tenths of a keV for valence electrons and more for inner shells. Below it, slowing of the proton matters at least as much in a thick wafer: at about 30 keV lost per micrometre, the local endpoint falls by some 0.65 keV in the first 10 µm.

The scaling $T_m\propto E$ helps in choosing a beam. At 2 MeV the endpoint is $\tfrac23\times6.535=4.4$ keV, which leaves the iron line well above the endpoint, in the weak tail of the secondary-electron continuum. This alone does not make 2 MeV the better choice, since the yield of the line also depends on beam energy and has not been calculated here. For 3 MeV protons the endpoint for free electrons at rest is **6.5 keV**, or 6500 eV; the numerical output below gives the values behind the comparison.

## Computed results

```
Proton energy: 3.00 MeV
Electron rest energy: 510.999 keV
Proton rest energy: 938.272 MeV
Mass ratio M/m: 1836.15
Proton speed / speed of light: 0.07978
Endpoint, heavy-proton formula: 6.535 keV
Endpoint, finite proton mass: 6.528 keV
Endpoint, relativistic: 6.539 keV
Endpoint drop per 100 keV proton loss: 218 eV
Energy of electron at proton speed: 1.634 keV
Trajectory b/b0=0.5: T/T_m=0.8000, formula 0.8000
Trajectory b/b0=1.0: T/T_m=0.5000, formula 0.5000
Trajectory b/b0=2.0: T/T_m=0.2000, formula 0.2000
SiC shells (free-atom UHF/cc-pVTZ, averages per electron):
C 1s: 2 el., kinetic 436.7 eV, binding 308.1 eV, rms u_z/V 0.299, shift 2mVu_z 1.95 keV
C 2s2p: 4 el., kinetic 38.1 eV, binding 15.6 eV, rms u_z/V 0.088, shift 2mVu_z 0.58 keV
Si 1s: 2 el., kinetic 2510.1 eV, binding 1872.4 eV, rms u_z/V 0.716, shift 2mVu_z 4.68 keV
Si 2s2p: 8 el., kinetic 339.2 eV, binding 128.7 eV, rms u_z/V 0.263, shift 2mVu_z 1.72 keV
Si 3s3p: 4 el., kinetic 31.6 eV, binding 11.4 eV, rms u_z/V 0.080, shift 2mVu_z 0.53 keV
Photon yield per electron relative to free model at 2 keV:
k=2 keV: free 1.000e+00, SiC 8.158e-01, exponent free 2.42, SiC 2.48
k=3 keV: free 3.233e-01, SiC 2.563e-01, exponent free 3.28, SiC 3.34
k=4 keV: free 1.051e-01, SiC 8.311e-02, exponent free 4.77, SiC 4.66
k=5 keV: free 2.682e-02, SiC 2.363e-02, exponent free 8.15, SiC 6.90
k=6 keV: free 2.415e-03, SiC 5.056e-03, exponent free 24.07, SiC 10.06
k=7 keV: free 0.000e+00, SiC 1.030e-03, exponent free none, SiC 9.97
k=8 keV: free 0.000e+00, SiC 2.814e-04, exponent free none, SiC 9.55
k=10 keV: free 0.000e+00, SiC 3.682e-05, exponent free none, SiC 8.64
k=13 keV: free 0.000e+00, SiC 4.181e-06, exponent free none, SiC 8.10
SiC yield at endpoint, same scale: 2.077e-03
SiC exponent at endpoint: 10.44
SiC yield ratio, 3 keV to endpoint: 123.4
SiC yield ratio, endpoint to 10 keV: 56.4
```
